# How short-range order changes alloy scattering at long wavelengths

**Q.** Alloy scattering is usually estimated as if every site chose its atom independently. Suppose like atoms prefer to sit together. The composition \(x\) is unchanged, so why should the scattering rate change at all?

**A.** Because the rate depends on how the deviations from the average crystal add up over many sites, and composition alone does not fix that. Take an alloy A\(_{1-x}\)B\(_x\) on a Bravais lattice of \(N\) sites \(\mathbf R\) with cell volume \(\Omega\). Let \(c_{\mathbf R}=1\) if the site holds B and 0 if it holds A. With site potentials \(U_A\) and \(U_B\), and \(u=U_B-U_A\), one site contributes

\[
(1-c_{\mathbf R})U_A+c_{\mathbf R}U_B=\big[U_A+x\,u\big]+(c_{\mathbf R}-x)\,u .
\]

The bracket is the same on every site. It forms the periodic virtual crystal, which gives the band and does not scatter. The scattering potential is

\[
V(\mathbf r)=\sum_{\mathbf R}(c_{\mathbf R}-x)\,u(\mathbf r-\mathbf R).
\]

I assume that \(u\) is the same function at every site, so atoms are not displaced by their surroundings.

**Q.** Then give me the matrix element, with its normalization.

**A.** Use envelope plane waves \(e^{i\mathbf k\cdot\mathbf r}/\sqrt{N\Omega}\) of one parabolic band, and \(\mathbf q=\mathbf k'-\mathbf k\). Shifting the integration variable by \(\mathbf R\) in each term gives

\[
M=\frac{1}{N\Omega}\sum_{\mathbf R}(c_{\mathbf R}-x)\,e^{-i\mathbf q\cdot\mathbf R}\int u(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r .
\]

If \(q\) times the size of a cell is small, the exponential inside the integral is 1. Define \(\Delta U=\Omega^{-1}\int u\,d^3r\), an energy. Here \(u\) must be read as the effective potential difference that acts on the envelope. If one starts from the bare atomic potentials, the squared cell-periodic part of the band-edge state enters the integral as a weight, and \(\Delta U\) is not their plain average. Then

\[
M=\frac{\Delta U}{N}\sum_{\mathbf R}(c_{\mathbf R}-x)\,e^{-i\mathbf q\cdot\mathbf R}.
\]

Other definitions of the alloy potential differ by numerical factors, so a quoted \(\Delta U\) must be used with its own definition.

**Q.** Where does the order enter?

**A.** In the average of \(|M|^2\), which needs the pair average \(\langle(c_0-x)(c_{\mathbf R}-x)\rangle\). The Warren-Cowley parameter is defined by

\[
P(\text{B at }\mathbf R\,|\,\text{A at }0)=x\,[1-\alpha(\mathbf R)].
\]

In a random alloy \(\alpha=0\) for \(\mathbf R\neq0\). A positive \(\alpha\) means that an A atom finds fewer B atoms at that separation than chance would give, so like atoms gather.

The probability of A at 0 together with B at \(\mathbf R\) is \((1-x)x(1-\alpha)\). The site \(\mathbf R\) holds B with total probability \(x\), and subtracting the cases with A at 0 leaves those with B on both sites:

\[
\langle c_0c_{\mathbf R}\rangle=x-x(1-x)(1-\alpha)=x^2+x(1-x)\,\alpha(\mathbf R).
\]

Since \(\langle c_0\rangle=\langle c_{\mathbf R}\rangle=x\), subtracting \(x^2\) gives

\[
\langle(c_0-x)(c_{\mathbf R}-x)\rangle=x(1-x)\,\alpha(\mathbf R).
\]

At \(\mathbf R=0\) a site holding A cannot hold B, so \(\alpha(0)=1\). This agrees with \(c^2=c\), which gives \(\langle c^2\rangle-x^2=x(1-x)\).

**Q.** So the structure factor is the Fourier transform of \(\alpha\)?

**A.** Yes. In a statistically homogeneous alloy the pair average depends on \(\mathbf R-\mathbf R'\) alone, so one of the two site sums gives a factor \(N\):

\[
\langle|M|^2\rangle=\frac{\Delta U^2}{N^2}\sum_{\mathbf R,\mathbf R'}x(1-x)\,\alpha(\mathbf R-\mathbf R')\,e^{-i\mathbf q\cdot(\mathbf R-\mathbf R')}
=\frac{x(1-x)\Delta U^2}{N}\,S(\mathbf q),
\]

\[
S(\mathbf q)=1+\sum_{\mathbf R\neq0}\alpha(\mathbf R)\,e^{-i\mathbf q\cdot\mathbf R}.
\]

The random alloy has \(S=1\). The golden-rule rate from \(\mathbf k\) to \(\mathbf k'\) is proportional to \(\langle|M|^2\rangle\), so in the first Born approximation each such rate is the random-alloy rate times \(S(\mathbf k'-\mathbf k)\).

Two properties follow at once. \(S\) is an average squared modulus, so \(S\ge0\). And averaging \(e^{-i\mathbf q\cdot\mathbf R}\) over the Brillouin zone gives zero unless \(\mathbf R=0\), so the zone average of \(S\) is 1. Order moves scattering strength between wavevectors without changing its zone average.

**Q.** Then does clustering raise or lower the scattering at long wavelengths?

**A.** Let \(q\to0\) with correlations of finite range. Every phase factor becomes 1. With \(Z_i\) sites in shell \(i\),

\[
S(0^+)=1+\sum_i Z_i\,\alpha_i .
\]

If the shell sum is positive the scattering rises, and if it is negative the scattering falls. When clustering means that like atoms gather on balance over all shells, it raises long-wavelength scattering.

**Q.** You slipped in "on balance". Isn't a positive nearest-neighbour \(\alpha_1\) what one calls clustering?

**A.** Often it is, but \(\alpha_1>0\) does not settle the sign. An fcc lattice has \(Z_1=12\) and \(Z_2=6\). With \(\alpha_1=+0.02\) and \(\alpha_2=-0.08\),

\[
S(0^+)=1+12(0.02)-6(0.08)=0.76 .
\]

Like atoms gather in the first shell, and yet the scattering falls.

**Q.** Can an alloy with those numbers exist, or did you write down impossible correlations?

**A.** It can. I generated fcc alloys of 13,824 sites at \(x=0.53\), 300 samples for each kind of order, by thresholding a correlated Gaussian field. I then counted \(\alpha_1\) from neighbour pairs and computed \(S\) from the site occupations. Near the zone centre, where the first-shell cosine sum lies between 11 and 12, the results were:

- \(\alpha_1=+0.05\) alone: measured 1.560, formula 1.571.
- \(\alpha_1=-0.05\) alone: measured 0.432, formula 0.429.
- The mixed case above: measured 0.788, formula 0.794, with a counted \(\alpha_1\) of \(+0.0199\).

The differences are below 1% of the formula values, comparable with the sampling noise.

**Q.** My intuition still objects. Clusters are uniform inside and have fewer A–B contacts. Shouldn't the electron see a smoother crystal?

**A.** That is right only for some large changes of wavevector, those that resolve the clusters. A short wave also scatters through small \(q\), so it need not scatter less overall. When \(q\) is small, the amplitudes of a whole cluster add in phase. Divide the lattice into independent blocks of \(n\) equal atoms. There are \(N/n\) blocks, and each has an amplitude \(n\) times that of one atom. The summed intensity is proportional to \((N/n)\,n^2=nN\), against \(N\) for independent atoms, so \(S(0^+)=n\).

The zone average of 1 requires a loss elsewhere. Take \(\mathbf q=(2\pi/a)(1,0,0)\) on the fcc zone boundary. Eight of the twelve neighbours have phase factor \(-1\) and four have \(+1\), so first-shell order gives \(S=1-4\alpha_1\). For \(\alpha_1=0.05\) this is 0.8. The generated alloys gave 0.808 averaged over the region near the edge where the cosine sum is below \(-3.5\). Clustering lowers the scattering there, but a slow electron in a band minimum at \(\mathbf k=0\) cannot reach such a \(\mathbf q\) in an elastic event.

**Q.** If the composition is fixed, then \(\sum_{\mathbf R}(c_{\mathbf R}-x)=0\) and \(S(0)\) must vanish. Haven't you contradicted yourself?

**A.** This is why I write \(0^+\). In a large crystal, fixing the composition adds to \(\alpha(\mathbf R)\), to leading order, a uniform term of order \(1/N\). Its Fourier sum is of order 1 at \(\mathbf q=0\) and zero at every other allowed wavevector, where \(S\) changes only by corrections that vanish as \(N\to\infty\). It removes the one mode that causes no transition. The scattering limit takes \(N\to\infty\) first and \(q\to0\) afterwards.

**Q.** Can the sign be tied to the forces between atoms?

**A.** In general \(S(0^+)\) is tied to how the composition responds to a chemical potential, and for a simple chain this fixes the sign. The link holds if the forces and the correlations are of short range, and the order was formed in equilibrium at some temperature \(T_f\) and then frozen in. Long-range elastic forces between atoms of unlike size are left out here; they can make the limit \(q\to0\) depend on direction. Let \(\mu\) be the chemical potential for exchanging A for B. The statistical weight contains \(e^{\mu N_B/k_BT_f}\), with \(N_B\) the number of B atoms. One derivative of the logarithm of the partition function gives \(\langle N_B\rangle=Nx\), and a second gives the variance of \(N_B\). That variance is the double sum of pair averages, \(Nx(1-x)S(0^+)\). Hence

\[
S(0^+)=\frac{1}{x(1-x)}\,\frac{\partial x}{\partial(\mu/k_BT_f)} .
\]

An alloy whose composition responds easily has large fluctuations and scatters long waves strongly.

For a chain with energy \(-w\) for each neighbouring B–B pair, the sign can be proved. With \(\mu\) and \(w\) in units of \(k_BT_f\), the transfer matrix has diagonal elements 1 and \(e^{\mu+w}\) and off-diagonal elements \(e^{\mu/2}\). Let \(r\) be the ratio of its smaller to its larger eigenvalue. A correlation across \(n\) bonds carries the smaller eigenvalue \(n\) times in place of the larger, so \(\alpha(n)=r^{|n|}\), and the geometric series gives

\[
S(0^+)=1+2\sum_{n\ge1}r^n=\frac{1+r}{1-r}.
\]

The larger eigenvalue is positive, so \(r\) has the sign of the determinant \(e^{\mu}(e^{w}-1)\). Attraction, \(w>0\), gives \(S>1\), and repulsion gives \(S<1\). At \(\mu=-0.5\) the values are 1.47 for \(w=0.8\) and 0.74 for \(w=-0.8\). The numerical derivative of \(x\) agreed with the correlation sum to within \(10^{-4}\) in both cases.

**Q.** So far you have a structure factor. I asked about a rate.

**A.** Sum the golden rule over final states of the same spin, \(\sum_{\mathbf k'}\to N\Omega\int d^3k'/(2\pi)^3\). The factor \(N\) cancels the \(1/N\) in \(\langle|M|^2\rangle\). For the random alloy

\[
\frac1{\tau_0}=\frac{2\pi}{\hbar}\,x(1-x)\,\Delta U^2\,\Omega\,g(E),
\]

with the density of states per spin

\[
g(E)=\int\frac{4\pi k^2dk}{(2\pi)^3}\,\delta\!\Big(E-\frac{\hbar^2k^2}{2m}\Big)=\frac{k^2}{2\pi^2}\,\frac{m}{\hbar^2k}=\frac{1}{4\pi^2}\Big(\frac{2m}{\hbar^2}\Big)^{3/2}\!\sqrt E .
\]

Mobility needs the rate of losing momentum. An elastic event through the angle \(\theta\) removes the fraction \(1-\cos\theta\) of the momentum along \(\mathbf k\), while the transverse parts cancel on average. So \(1/\tau_m=F/\tau_0\), where \(F\) is the average of \((1-\cos\theta)S(\mathbf q)\) over final directions. For \(S=1\), \(F=1\).

**Q.** \(S\) depends on the direction of \(\mathbf q\). How do you average it?

**A.** I average over the orientation of \(\mathbf k\) in the crystal as well, which turns \(e^{-i\mathbf q\cdot\mathbf R}\) into

\[
\tfrac12\int_{-1}^{1}e^{-iqRs}\,ds=\frac{\sin qR}{qR}.
\]

Put \(v=\sin(\theta/2)\). Then \(q=2kv\), \(1-\cos\theta=2v^2\) and \(|d\cos\theta|=4v\,dv\), so the angular average \(\tfrac12\int(1-\cos\theta)\,d\cos\theta\) becomes \(\int_0^1 4v^3\,dv\). Hence

\[
F=1+\sum_iZ_i\alpha_i\,J(2kR_i),\qquad J(p)=\frac4p\int_0^1v^2\sin(pv)\,dv .
\]

Expanding the sine for small \(p\),

\[
J=\frac4p\Big(\frac p4-\frac{p^3}{36}+\dots\Big)=1-\frac{p^2}{9}+\dots=1-\frac{4k^2R^2}{9}+\dots
\]

Thus \(F\to S(0^+)\) when \(kR\ll1\) for every shell that matters. A direct sum over final states on a three-dimensional grid, at the large value \(k=1\) nm\(^{-1}\) and with \(\mathbf k\) along a cubic axis, agreed with the shell formula within 1% for all four kinds of order used below.

**Q.** All of that rests on the golden rule. Does a wave in an actual disordered lattice follow it?

**A.** I followed plane waves in time on 80 chains of 4096 sites, with hopping energy 1, \(\hbar=1\), site energies \(\pm0.15\) in equal numbers on average, and \(\alpha(n)=\lambda^{|n|}\). In one dimension the energy delta function allows \(k'=k\) and \(k'=-k\), each with weight \(1/(2\sin k)\), since \(2\sin k\) is the group velocity. The predicted decay rate of the wave is therefore

\[
\Gamma=\frac{0.15^2\,[S(0)+S(2k)]}{2\sin k}.
\]

At \(k=0.942\), for \(\lambda=+0.3,\,0,\,-0.3\), the measured rates were 0.0364, 0.0285 and 0.0214. The formula gives 0.0358, 0.0278 and 0.0215, so the largest difference is about 2.5% of the prediction. This is decay of the wave, not of momentum, so the forward term \(S(0)\) counts.

**Q.** Put in a real channel material.

**A.** In In\(_{0.53}\)Ga\(_{0.47}\)As the indium and gallium share an fcc sublattice, so the shell counts apply. Take a thick, lightly doped layer at 77 K with rough typical values: \(m=0.043\) free-electron masses, lattice constant 0.587 nm and \(\Delta U=0.8\) eV. Then \(\Omega=0.0506\) nm\(^3\). At \(E=k_BT=6.64\) meV, \(g=2.47\times10^{-3}\) eV\(^{-1}\)nm\(^{-3}\), and

\[
\frac1{\tau_0}=\frac{2\pi(0.249)(0.8)^2(0.0506)(2.47\times10^{-3})}{6.58\times10^{-16}}\ \text{s}^{-1}\approx1.90\times10^{11}\ \text{s}^{-1}.
\]

The thermal wavevector is 0.0865 nm\(^{-1}\) and the first shell lies at 0.415 nm, so \(p=2kR=0.072\). The correction \(p^2/9\) is about 0.0006: the electron is in the long-wavelength limit, and \(F=S(0^+)\) to better than 0.1%.

For nondegenerate carriers the conductivity weights \(\tau\) by velocity squared, density of states and Boltzmann factor, that is by \(E^{3/2}e^{-E/k_BT}\). Since \(\tau\propto E^{-1/2}\),

\[
\langle\tau\rangle=\tau(k_BT)\,\frac{\Gamma(2)}{\Gamma(5/2)}=0.752\,\tau(k_BT),\qquad \mu_{\rm mob}=\frac{e\langle\tau\rangle}{m}.
\]

With temperature, composition and \(\Delta U\) held fixed, and alloy scattering acting alone:

- Random: \(S(0^+)=1\), mobility \(1.6\times10^5\) cm\(^2\)/Vs (16 m\(^2\)/Vs).
- Clustered, \(\alpha_1=+0.05\): 1.6, \(1.0\times10^5\) cm\(^2\)/Vs.
- Ordered, \(\alpha_1=-0.05\): 0.4, \(4.0\times10^5\) cm\(^2\)/Vs.
- Mixed, as above: 0.76, \(2.1\times10^5\) cm\(^2\)/Vs.

The order parameters are chosen, not measured. The ratios between these mobilities do not depend on \(\Delta U\), while each mobility varies as \(\Delta U^{-2}\).

**Q.** A change of 0.05 in \(\alpha_1\) moves the mobility that much. What if the correlations reach further?

**A.** The effect can become much larger. Let \(\alpha(R)=Ae^{-R/\xi}/R\) for \(R\neq0\), with \(\xi\) well above the neighbour distance. For \(q\) small compared with the inverse neighbour distance, the site sum becomes an integral:

\[
S(q)=1+\frac{4\pi A}{\Omega q}\int_0^\infty e^{-R/\xi}\sin(qR)\,dR=1+\frac{D}{1+q^2\xi^2},\qquad D=\frac{4\pi A\xi^2}{\Omega}.
\]

With \(y=4k^2\xi^2\) and \(s=v^2\), the momentum average is

\[
F=1+D\int_0^1\frac{2s\,ds}{1+ys}=1+\frac{2D}{y^2}\,[\,y-\ln(1+y)\,].
\]

For small \(y\) this is \(1+D\). For large \(y\), with \(q\) still in that range, the added term falls as \(2D/y\), because the wave resolves the clusters and is deflected mostly through small angles. The integral overshoots the discrete site sum by a nearly constant amount, about 0.19 for the numbers below. This is negligible beside \(D\), but it is already 7% of the added term at \(y=16\), so the large-\(y\) form is only approximate.

Keep \(\alpha_1=0.05\) and set \(\xi=2\) nm. Then \(S(0^+)=26\) and \(F=24.5\) at \(E=k_BT\), while a direct lattice sum gives 24.3. The nearest-neighbour parameter is the same as in the clustered case, where \(F\) was 1.6. However, \(\hbar/(\tau_mk_BT)\) is now 0.46, against 0.03 before. The level broadening is no longer small compared with the electron energy, so the golden rule gives a trend here and not a dependable rate. I have not constructed an alloy with this tail.

**Q.** And how much of this would survive in a device?

**A.** The layer above is far from a typical transistor channel, which is a quantum well holding very roughly \(10^{12}\) electrons per cm\(^2\), usually degenerate. In the lowest level of a 15 nm well with hard walls, the random-alloy rate at a kinetic energy \(k_BT\) is 3.6 times the bulk value, so the absolute mobilities above do not carry over. The factor \(S(0^+)\) does carry over for order confined to the first shells, as long as \(q\) remains small compared with the inverse shell radius.

Other scattering dilutes the effect. With \(10^{15}\) cm\(^{-3}\) ionized donors, screened Coulomb scattering in the Born approximation at \(E=2k_BT\) and 77 K has a momentum rate of \(1.5\times10^{11}\) s\(^{-1}\), beside \(2.7\times10^{11}\) s\(^{-1}\) from the random alloy. Ordering with \(S=0.4\) then lowers their sum by about 39%, not 60%. At 300 K and \(E=k_BT\), polar-phonon absorption proceeds at about \(2.2\times10^{12}\) s\(^{-1}\) and random-alloy scattering at \(3.8\times10^{11}\) s\(^{-1}\), so the same ordering removes roughly 9% of the sum. The phonon value is a rate of leaving the state, not of losing momentum, and it omits emission by faster electrons, so this sum is only a guide. A thermally averaged Boltzmann solution with absorption and emission gives a fall of the inverse mobility of about 11% at 300 K, and about 37% at 77 K with donors and phonons together. At 77 K the absorption rate, again at \(E=k_BT\), is \(4.7\times10^{10}\) s\(^{-1}\), which is why a cooled layer shows the effect better in this model.

Smaller corrections at 77 K are a 4% rise of the density of states from nonparabolicity at \(2k_BT\), a 0.5% change of mobility from degeneracy in the lightly doped layer, and a second-order site amplitude about 2% of the first-order one if the band-edge parabola is extended over the whole zone. That last figure is not converged: with nonparabolic intermediate states it rises to roughly 8–15%, although near \(x=0.5\) the effect on the single-site rate stays within about 3%, because the corrections from A and B sites nearly cancel. Strain and atomic displacements around unlike atoms are left out of the model, and in this alloy they are not small. InAs and GaAs differ by about 7% in lattice constant, and with rough elastic constants and a deformation potential near 6 eV the dilation that follows a long composition wave shifts the band edge by about 0.6–0.8 eV per unit composition, comparable with \(\Delta U\). In linear order this term follows the composition, so it changes the effective \(\Delta U\) and makes it depend on the direction of \(\mathbf q\) while still multiplying \(S\). Beyond linear order the simple product of \(S\) and the random rate need not hold. The numerical output below gives the remaining values.

## Computed results

```
Inputs (rough): x=0.53, m*=0.043 m_e, a=0.587 nm, dU=0.8 eV
T=77 K, kT=6.635 meV, cell volume=0.05057 nm^3
eps static=13.9, high=11.6, phonon=32 meV
Shell radii: 0.4151 nm (12 sites), 0.5870 nm (6 sites)
Thermal wavevector at E=kT: 0.0865 1/nm
2kR for first shell at E=kT: 0.0718
Density of states per spin at kT: 2.474e-03 1/(eV nm^3)
Random-alloy rate at E=kT: 1.904e+11 1/s
Order: alpha1, alpha2, S(0+), F at kT
 random: +0.00, +0.00, 1.000, 1.0000
 clustered: +0.05, +0.00, 1.600, 1.5997
 ordered: -0.05, +0.00, 0.400, 0.4003
 mixed: +0.02, -0.08, 0.760, 0.7604
Order: momentum rate at kT (1/s), mobility (cm^2/Vs), hbar/(tau kT)
 random: 1.904e+11, 1.616e+05, 0.0189
 clustered: 3.045e+11, 1.011e+05, 0.0302
 ordered: 7.622e+10, 4.034e+05, 0.0076
 mixed: 1.448e+11, 2.124e+05, 0.0144
Chain test: lam, measured decay, golden rule (hopping/hbar)
 +0.3: 0.0364, 0.0358
 +0.0: 0.0285, 0.0278
 -0.3: 0.0214, 0.0215
Alloy samples: counted alpha1, S centre, formula, S zone edge
 clustered: +0.0501, 1.560, 1.571, 0.808
 ordered: -0.0498, 0.432, 0.429, 1.189
 mixed: +0.0199, 0.788, 0.794, 0.682
Chain S(0), attraction 0.8 kT: 1.4720
Chain S(0), repulsion 0.8 kT: 0.7402
Long tail xi=2.0 nm, alpha1=0.05: S(0+)=26.39
 F at kT: formula 24.53, lattice sum 24.34
 hbar/(tau kT) with this tail: 0.463
Neglected effects:
 polar-phonon absorption, 77 K, E=kT: 4.658e+10 1/s
 polar-phonon absorption, 300 K, E=kT: 2.178e+12 1/s
 random-alloy rate, 300 K, E=kT: 3.758e+11 1/s
 ionized donors 1e+15 cm^-3, E=2kT: 1.491e+11 1/s
 random-alloy rate at E=2kT: 2.692e+11 1/s
 Fermi level from band edge: -3.358 kT
 degenerate/nondegenerate mobility: 0.9950
 nonparabolic rise of density of states, 2kT: 4.00 %
 15 nm well / bulk alloy rate at kT: 3.63
 second-order/first-order site amplitude: 0.0238
```
